# Valence field gradients from d occupations and their change with U: a program that tests the result

```python
"""
Result under test: electric field gradient (EFG) of a d shell,
  V_ij = -K <r^-3> sum_ab n_ab q_ij[a,b],
  q_ij[a,b] = (6/7) ( {M_a,M_b}_ij - (2/3) delta_ij delta_ab ),
and its change with U for one minority t2g electron (d6, xy lowest) or one
eg hole (d9, x2-y2 highest):
  V_zz = +-(4/7) K <r^-3> p,  p = delta/(W-U) up to saturation at p = 1.
n: occupation matrix; M_a: traceless symmetric matrix of real d orbital a;
K = e/(4 pi eps0 a0^3); W: width of bands with a constant
density of states; delta: tetragonal splitting;
U: effective Hubbard parameter (U-J). Energies in eV, <r^-3> in a0^-3.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import expit
from pyscf import gto, dft

XY, YZ, Z2, XZ, X2Y2 = range(5)
M = np.zeros((5, 3, 3))
for orb, i, j in ((XY, 0, 1), (YZ, 1, 2), (XZ, 0, 2)):
    M[orb, i, j] = M[orb, j, i] = 1 / np.sqrt(2)
M[Z2] = np.diag([-1, -1, 2]) / np.sqrt(6)
M[X2Y2] = np.diag([1, -1, 0]) / np.sqrt(2)
MM = np.einsum('aik,bkj->ijab', M, M)
q = 6 / 7 * (MM + MM.transpose(0, 1, 3, 2)
             - 2 / 3 * np.einsum('ij,ab->ijab', np.eye(3), np.eye(5)))


def efg(n):
    """EFG tensor in units of K <r^-3>."""
    return -np.einsum('ab,ijba->ij', n, q).real


# Angular quadrature of the density of a random complex occupation matrix
rng = np.random.default_rng(4)
A = rng.normal(size=(5, 5)) + 1j * rng.normal(size=(5, 5))
n_rand = A @ A.conj().T
n_rand /= np.trace(n_rand).real
ct, wt = np.polynomial.legendre.leggauss(10)
phi = 2 * np.pi * np.arange(20) / 20
CT, PH = np.meshgrid(ct, phi, indexing='ij')
ST = np.sqrt(1 - CT**2)
dirs = np.array([ST * np.cos(PH), ST * np.sin(PH), CT]).reshape(3, -1)
weights = np.repeat(wt * 2 * np.pi / 20, 20)
Y = np.sqrt(15 / (8 * np.pi)) * np.einsum('ig,aij,jg->ag', dirs, M, dirs)
assert np.allclose((Y * weights) @ Y.T, np.eye(5), atol=1e-12)
density = np.einsum('ag,ab,bg->g', Y, n_rand, Y).real
kernel = 3 * np.einsum('ig,jg->ijg', dirs, dirs) - np.eye(3)[:, :, None]
V_quad = -np.einsum('ijg,g,g->ij', kernel, density, weights)
quad_error = np.abs(V_quad - efg(n_rand)).max()
assert quad_error < 1e-12
d = np.diag(n_rand).real
vzz = -4 / 7 * (d[Z2] - d[X2Y2] - d[XY] + (d[XZ] + d[YZ]) / 2)
vdiff = -(6 / 7 * (d[XZ] - d[YZ])
          - 8 * np.sqrt(3) / 7 * n_rand[Z2, X2Y2].real)
assert abs(V_quad[2, 2] - vzz) < 1e-12
assert abs(V_quad[0, 0] - V_quad[1, 1] - vdiff) < 1e-12

# Closed subshells give no gradient
for shell in ([XY, YZ, XZ], [Z2, X2Y2]):
    closed = (Y[shell]**2).sum(axis=0)
    V_closed = np.einsum('ijg,g,g->ij', kernel, closed, weights)
    assert np.abs(V_closed).max() < 1e-12

# Rotated eg hole: principal values from the density of the hole
for alpha in (0.0, 0.3, np.pi / 4, 1.2):
    hole = np.cos(alpha) * Y[Z2] + np.sin(alpha) * Y[X2Y2]
    V_hole = np.einsum('ijg,g,g->ij', kernel, hole**2, weights)
    law = 4 / 7 * np.cos(2 * alpha + 2 * np.pi * np.arange(3) / 3)
    assert np.allclose(np.linalg.eigvalsh(V_hole), np.sort(law), atol=1e-12)


def ion_r3(symbol, n_d):
    """Minority 3d <r^-3> of a spherical high-spin 2+ ion, PBE."""
    primitives = sorted({(sh[0], row[0])
                         for sh in gto.basis.load('def2-tzvp', symbol)
                         for row in sh[1:] if sh[0] <= 2})
    basis = [[l, [exponent, 1.0]] for l, exponent in primitives]
    mol = gto.M(atom=symbol + ' 0 0 0', basis={symbol: basis}, charge=2,
                spin=10 - n_d, verbose=0)
    ao_l = np.concatenate([[mol.bas_angular(b)] *
                           ((2 * mol.bas_angular(b) + 1) * mol.bas_nctr(b))
                           for b in range(mol.nbas)])

    def spherical_occ(mo_energy=None, mo_coeff=None):
        occ = np.zeros((2, len(mo_energy[0])))
        for s, d_occ in enumerate((1.0, (n_d - 5) / 5)):
            share = np.array([(mo_coeff[s][ao_l == l]**2).sum(axis=0)
                              for l in range(3)])
            mo_l = share.argmax(axis=0)
            for l, count, value in ((0, 3, 1.0), (1, 6, 1.0), (2, 5, d_occ)):
                found = np.where(mo_l == l)[0]
                found = found[np.argsort(mo_energy[s][found])]
                occ[s, found[:count]] = value
        return occ

    mf = dft.UKS(mol)
    mf.xc = 'pbe'
    mf.grids.atom_grid = (100, 50)
    mf.grids.prune = None
    mf.conv_tol = 1e-9
    mf.max_cycle = 100
    mf.get_occ = spherical_occ
    mf.kernel()
    assert mf.converged
    fock, S = mf.get_fock()[1], mol.intor('int1e_ovlp')
    d_idx = np.where(ao_l == 2)[0].reshape(-1, 5)
    lowest = []
    for a in range(5):
        block = np.ix_(d_idx[:, a], d_idx[:, a])
        e_a, c_a = eigh(fock[block], S[block])
        lowest.append(e_a[0])
        if a == Z2:
            c = c_a[:, 0]
    assert np.ptp(lowest) < 1e-4          # the ion is spherical
    # radial function from the z2 orbital on the z axis
    x = np.linspace(np.log(1e-5), np.log(40.0), 6000)
    r = np.exp(x)
    pts = np.column_stack([0 * r, 0 * r, r])
    on_axis = mol.eval_gto('GTOval_sph', pts)[:, d_idx[:, Z2]] @ c
    R2 = on_axis**2 * 4 * np.pi / 5
    assert abs(np.trapezoid(R2 * r**3, x) - 1) < 1e-5 if hasattr(
        np, 'trapezoid') else abs(np.trapz(R2 * r**3, x) - 1) < 1e-5
    r3 = float(np.sum((R2[1:] + R2[:-1]) / 2 * np.diff(x)))
    # second differences of the Coulomb potential near the nucleus
    C = np.zeros((mol.nao, 5))
    for a in range(5):
        C[d_idx[:, a], a] = c
    h, unit = 5e-4, np.eye(3)

    def potential(R):
        with mol.with_rinv_origin(R):
            return C.T @ mol.intor('int1e_rinv') @ C

    worst = 0.0
    for i in range(3):
        for j in range(i, 3):
            second = sum(s * t * potential(h * (s * unit[i] + t * unit[j]))
                         for s in (1, -1) for t in (1, -1)) / (4 * h * h)
            worst = max(worst, np.abs(second / r3 - q[i, j]).max())
    assert worst < 1e-3                   # finite-difference step error
    return r3, worst


# Self-consistent solution for all five minority orbitals
W, delta, cubic = 2.0, 0.2, 1.5
n_levels, kT = 400, 0.01                  # kT only smooths the level grid
band = W * ((np.arange(n_levels) + 0.5) / n_levels - 0.5)


def solve(levels, electrons, U, start):
    h0, n = np.diag(levels), np.array(start, dtype=complex)
    for _ in range(800):
        lam, vec = np.linalg.eigh(h0 + U * (0.5 * np.eye(5) - n))
        e = lam[:, None] + band

        def excess(mu):
            return expit((mu - e) / kT).sum() / n_levels - electrons

        mu = brentq(excess, e.min() - 1, e.max() + 1, xtol=1e-13)
        f = expit((mu - e) / kT)
        new = (vec * f.mean(axis=1)) @ vec.conj().T
        change = np.abs(new - n).max()
        n = new
        if change < 1e-9:
            break
    assert change < 1e-9
    energy = ((f * band).sum() / n_levels + np.trace(n @ h0).real
              + U / 2 * np.trace(n - n @ n).real)
    return n, energy


def polarization(U):
    return 1.0 if U >= W - delta else delta / (W - U)


levels6 = np.array([-2 * delta / 3, delta / 3, cubic, delta / 3, cubic])
levels9 = np.array([0, 0, cubic - delta / 2, 0, cubic + delta / 2])
start6 = np.diag([1 / 3, 1 / 3, 0, 1 / 3, 0])
start9 = np.diag([1, 1, 0.5, 1, 0.5])
U_list = (0.0, 0.5, 1.0, 1.5, 1.7, 3.0)
rows = []
for U in U_list:
    n6, _ = solve(levels6, 1, U, start6)
    n9, _ = solve(levels9, 4, U, start9)
    p = polarization(U)
    v6, v9 = efg(n6)[2, 2], efg(n9)[2, 2]
    assert abs(v6 - 4 / 7 * p) < 1e-4 and abs(v9 + 4 / 7 * p) < 1e-4
    assert abs(n6[XY, XY] - (1 + 2 * p) / 3) < 1e-4
    assert abs(n9[Z2, Z2] - (1 + p) / 2) < 1e-4
    assert n6[Z2, Z2].real < 1e-4 and n9[XY, XY].real > 1 - 1e-4
    rows.append((U, p, np.diag(n6).real, v6, np.diag(n9).real, v9))

# Direct energy search over all t2g occupations of one electron
steps = 60
filling = np.arange(steps + 1) / steps
grid = W * ((np.arange(steps) + 0.5) / steps - 0.5)
band_energy = np.concatenate([[0], np.cumsum(grid)]) / steps
for U in (1.0, 3.0):
    one = band_energy + U / 2 * filling * (1 - filling)
    trials = [(one[i] + one[j] + one[steps - i - j]
               - 2 * delta / 3 * filling[i]
               + delta / 3 * (1 - filling[i]), i, j)
              for i in range(steps + 1) for j in range(steps + 1 - i)]
    _, i_best, j_best = min(trials)
    p = polarization(U)
    assert abs(filling[i_best] - (1 + 2 * p) / 3) < 1e-9
    assert abs(filling[j_best] - (1 - p) / 3) < 1e-9

# d6 with xy highest: even mixture, real orbital and complex orbital
U_high = 3.0
levels_inv = np.array([2 * delta / 3, -delta / 3, cubic, -delta / 3, cubic])
seed_real = start6.astype(complex)
seed_real[XZ, XZ] += 0.02
seed_real[YZ, YZ] -= 0.02
seed_complex = start6.astype(complex)
seed_complex[XZ, YZ], seed_complex[YZ, XZ] = 0.02j, -0.02j
solutions = {}
for name, seed in (('even xz/yz mixture', start6), ('real xz', seed_real),
                   ('complex xz,yz', seed_complex)):
    n, energy = solve(levels_inv, 1, U_high, seed)
    solutions[name] = (n, energy, efg(n))
n_mix, E_mix, V_mix = solutions['even xz/yz mixture']
n_real, E_real, V_real = solutions['real xz']
n_cplx, E_cplx, V_cplx = solutions['complex xz,yz']
assert abs(E_mix - E_real - (U_high - W) / 4) < 5e-4  # thermal smoothing
assert abs(E_real - E_cplx) < 1e-6
assert np.allclose(V_mix, np.diag([1, 1, -2]) / 7, atol=1e-4)
assert np.allclose(V_real, np.diag([-2, 4, -2]) / 7, atol=1e-4)
assert np.allclose(V_cplx, V_mix, atol=1e-4)
assert abs(abs(n_cplx[XZ, YZ].imag) - 0.5) < 1e-4

r3_fe, err_fe = ion_r3('Fe', 6)
r3_cu, err_cu = ion_r3('Cu', 9)
a0 = const.physical_constants['Bohr radius'][0]
K = const.e / (4 * np.pi * const.epsilon_0 * a0**3) / 1e21

print(f'K = {K:.4f} 10^21 V/m^2')
print(f'<r^-3> minority 3d, Fe2+ = {r3_fe:.3f} a0^-3')
print(f'<r^-3> minority 3d, Cu2+ = {r3_cu:.3f} a0^-3')
print(f'(4/7) K <r^-3>, Fe2+ = {4 / 7 * K * r3_fe:.2f} 10^21 V/m^2')
print(f'(4/7) K <r^-3>, Cu2+ = {4 / 7 * K * r3_cu:.2f} 10^21 V/m^2')
print(f'largest angular quadrature difference = {quad_error:.1e}')
print(f'largest potential difference error / <r^-3>: '
      f'Fe {err_fe:.1e}, Cu {err_cu:.1e}')
print(f'W = {W:.1f} eV, delta = {delta:.1f} eV, cubic = {cubic:.1f} eV')
print(f'saturation at U = {W - delta:.1f} eV')
print('d6, xy lowest (Vzz in 10^21 V/m^2):')
for U, p, o6, v6, o9, v9 in rows:
    print(f' U={U:.1f} eV p={p:.4f} n_xy={o6[XY]:.4f} '
          f'n_xz=n_yz={o6[XZ]:.4f} Vzz={K * r3_fe * v6:+.2f}')
print('d9, x2-y2 highest (Vzz in 10^21 V/m^2):')
for U, p, o6, v6, o9, v9 in rows:
    print(f' U={U:.1f} eV p={p:.4f} n_z2={o9[Z2]:.4f} '
          f'n_x2-y2={o9[X2Y2]:.4f} Vzz={K * r3_cu * v9:+.2f}')
print(f'd6, xy highest, U = {U_high:.1f} eV (V in 10^21 V/m^2):')
for name, (n, energy, V) in solutions.items():
    vx, vy, vz = K * r3_fe * np.diag(V)
    print(f' {name}: E-E(real)={energy - E_real:.3f} eV '
          f'Vxx={vx:+.2f} Vyy={vy:+.2f} Vzz={vz:+.2f}')
print('OK')
```

Running it gives:

```
K = 9.7174 10^21 V/m^2
<r^-3> minority 3d, Fe2+ = 4.898 a0^-3
<r^-3> minority 3d, Cu2+ = 8.252 a0^-3
(4/7) K <r^-3>, Fe2+ = 27.20 10^21 V/m^2
(4/7) K <r^-3>, Cu2+ = 45.82 10^21 V/m^2
largest angular quadrature difference = 3.1e-16
largest potential difference error / <r^-3>: Fe 1.2e-05, Cu 1.5e-05
W = 2.0 eV, delta = 0.2 eV, cubic = 1.5 eV
saturation at U = 1.8 eV
d6, xy lowest (Vzz in 10^21 V/m^2):
 U=0.0 eV p=0.1000 n_xy=0.4000 n_xz=n_yz=0.3000 Vzz=+2.72
 U=0.5 eV p=0.1333 n_xy=0.4222 n_xz=n_yz=0.2889 Vzz=+3.63
 U=1.0 eV p=0.2000 n_xy=0.4667 n_xz=n_yz=0.2667 Vzz=+5.44
 U=1.5 eV p=0.4000 n_xy=0.6000 n_xz=n_yz=0.2000 Vzz=+10.88
 U=1.7 eV p=0.6667 n_xy=0.7778 n_xz=n_yz=0.1111 Vzz=+18.13
 U=3.0 eV p=1.0000 n_xy=1.0000 n_xz=n_yz=0.0000 Vzz=+27.20
d9, x2-y2 highest (Vzz in 10^21 V/m^2):
 U=0.0 eV p=0.1000 n_z2=0.5500 n_x2-y2=0.4500 Vzz=-4.58
 U=0.5 eV p=0.1333 n_z2=0.5667 n_x2-y2=0.4333 Vzz=-6.11
 U=1.0 eV p=0.2000 n_z2=0.6000 n_x2-y2=0.4000 Vzz=-9.16
 U=1.5 eV p=0.4000 n_z2=0.7000 n_x2-y2=0.3000 Vzz=-18.33
 U=1.7 eV p=0.6667 n_z2=0.8333 n_x2-y2=0.1667 Vzz=-30.55
 U=3.0 eV p=1.0000 n_z2=1.0000 n_x2-y2=0.0000 Vzz=-45.82
d6, xy highest, U = 3.0 eV (V in 10^21 V/m^2):
 even xz/yz mixture: E-E(real)=0.250 eV Vxx=+6.80 Vyy=+6.80 Vzz=-13.60
 real xz: E-E(real)=0.000 eV Vxx=-13.60 Vyy=+27.20 Vzz=-13.60
 complex xz,yz: E-E(real)=-0.000 eV Vxx=+6.80 Vyy=+6.80 Vzz=-13.60
OK
```
